# Comment on computing ionic conductivity from a tracer diffusion coefficient: a program that tests the result

```python
"""Tracer diffusion versus ionic conductivity for dilute, noninteracting vacancies.

Result under test: D_tracer = f * D_sigma, where
  D_sigma  = kT * sigma / (N q^2), the charge diffusion coefficient per ion,
  f        = (1-A)(1-B)/(1-A*B), the tracer correlation factor of the oxygen
             sublattice of a cubic perovskite (8 neighbours per site),
  A, B     = mean next tracer displacement, along and across the site axis,
             divided by the same component of the vector tracer -> vacancy.
Lattice tests use lattice constant a = 1 and hop rate w = 1 per neighbour.
Site type j sits at half a lattice constant along axis j of its cell.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix, diags

D_VACANCY = 2.0 / 3.0          # derived vacancy diffusion coefficient / (w a^2)


def site_hops():
    """All hops (old type, new type, cell shift, displacement)."""
    hops = []
    for old in range(3):
        for new in range(3):
            if new == old:
                continue
            for shift_new in (0, -1):
                for shift_old in (0, 1):
                    shift = np.zeros(3, dtype=int)
                    shift[new], shift[old] = shift_new, shift_old
                    step = shift.astype(float)
                    step[new] += 0.5
                    step[old] -= 0.5
                    hops.append((old, new, shift, step))
    return hops


def brillouin_averages(n):
    """A and B from the free vacancy Green function, midpoint grid n^3."""
    k = (np.arange(n) + 0.5) * np.pi / n
    c2 = np.cos(k / 2) ** 2
    cx, cy, cz = np.meshgrid(c2, c2, c2, indexing="ij", sparse=True)
    tx, ty, tz = cx / (2 + cx), cy / (2 + cy), cz / (2 + cz)
    gap = 1 - tx - ty - tz
    axial = 0.5 * np.mean((1 - cz) * (tx + ty) * (1 - tz) / gap)
    across = np.mean((1 - cx) * cz * (1 - ty - tz) / ((2 + cx) * gap))
    return np.array([axial, across])


def extrapolated_averages(n):
    """Remove the n^-3 error left by the bounded singular point k = 0."""
    return (8 * brillouin_averages(2 * n) - brillouin_averages(n)) / 7


def pair_transitions(L):
    """Moves of one vacancy and one tracer in a periodic box of L^3 cells.

    State: tracer type, vacancy type, vacancy cell relative to tracer cell.
    """
    cells = np.indices((L, L, L)).reshape(3, -1).T
    volume = L ** 3

    def number(c):
        c = c % L
        return (c[:, 0] * L + c[:, 1]) * L + c[:, 2]

    src, dst, swap, ion_step = [], [], [], []
    for tracer in range(3):
        for old, new, shift, step in site_hops():
            start = cells[1:] if old == tracer else cells
            target = number(start + shift)
            hit = (target == 0) & (new == tracer)
            moved = (tracer * 3 + new) * volume + target
            swapped = (old * 3 + tracer) * volume + number(-start)
            src.append((tracer * 3 + old) * volume + number(start))
            dst.append(np.where(hit, swapped, moved))
            swap.append(hit)
            ion_step.append(np.tile(-step, (len(start), 1)))
    src, dst = np.concatenate(src), np.concatenate(dst)
    allowed = np.unique(src)
    tracer_type = allowed // (3 * volume)
    return (np.searchsorted(allowed, src), np.searchsorted(allowed, dst),
            np.concatenate(swap), np.concatenate(ion_step), tracer_type)


def conjugate_gradient(matrix, rhs):
    x = np.zeros_like(rhs)
    r = rhs.copy()
    p = r.copy()
    rr = r @ r
    goal = 1e-20 * rr
    for _ in range(3000):
        mp = matrix @ p
        step = rr / (p @ mp)
        x += step * p
        r -= step * mp
        new = r @ r
        if new < goal:
            return x
        p = r + (new / rr) * p
        rr = new
    raise RuntimeError("linear solver did not converge")


def tracer_ratio_box(L, tracer_rate=1.0):
    """Long-time tracer diffusion / uncorrelated value, exact for the box."""
    src, dst, swap, step, kind = pair_transitions(L)
    size = len(kind)
    rate = np.where(swap, tracer_rate, 1.0)
    jump = np.where(swap, step[:, 0], 0.0)
    hop = coo_matrix((rate, (src, dst)), shape=(size, size)).tocsr()
    minus_generator = diags(np.bincount(src, rate, size)).tocsr() - hop
    velocity = np.bincount(src, rate * jump, size)
    memory = conjugate_gradient(minus_generator, velocity)
    diffusion = (0.5 * np.sum(rate * jump ** 2) - memory @ velocity) / size
    return diffusion * (3 * L ** 3 - 1) / D_VACANCY


def return_averages_box(L):
    """A and B from a vacancy walk that ends when it swaps with the tracer."""
    src, dst, swap, step, kind = pair_transitions(L)
    size = len(kind)
    fixed = np.flatnonzero(kind == 2)          # tracer on a z-type site
    use = kind[src] == 2
    s = np.searchsorted(fixed, src[use])
    stay = ~swap[use]
    d = np.searchsorted(fixed, dst[use][stay])
    m = len(fixed)
    hop = coo_matrix((np.ones(stay.sum()), (s[stay], d)), shape=(m, m)).tocsr()
    matrix = diags(np.full(m, 8.0)).tocsr() - hop
    result = []
    for axis in (2, 0):
        source = np.bincount(s, np.where(stay, 0.0, step[use][:, axis]), m)
        mean_next = conjugate_gradient(matrix, source)
        near = source != 0
        ratio = mean_next[near] / source[near]
        assert np.ptp(ratio) < 1e-7            # one number for all neighbours
        result.append(ratio.mean())
    return np.array(result)


def infinite_box(function, small=10, large=16):
    """Remove the leading correction, inverse in the number of sites."""
    n1, n2 = small ** 3, large ** 3
    return (n2 * function(large) - n1 * function(small)) / (n2 - n1)


def steady_state(src, dst, rate, size):
    balance = np.zeros((size, size))
    np.add.at(balance, (dst, src), rate)
    np.add.at(balance, (src, src), -rate)
    balance[-1] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    return np.linalg.solve(balance, rhs)


def driven_tracer(L, on_tracer, on_others):
    """Tracer mobility * kT / uncorrelated value, for a chosen force pattern."""
    src, dst, swap, step, kind = pair_transitions(L)
    drift = []
    for force in (1e-3, -1e-3):
        felt = force * np.where(swap, on_tracer, on_others)
        rate = np.exp(0.5 * felt * step[:, 0])
        prob = steady_state(src, dst, rate, len(kind))
        drift.append(np.sum(prob[src] * rate * np.where(swap, step[:, 0], 0)))
    return (drift[0] - drift[1]) / 2e-3 * (3 * L ** 3 - 1) / D_VACANCY


# Correlation factor: Green function against two explicit stochastic models
A, B = extrapolated_averages(60)
assert np.allclose([A, B], extrapolated_averages(40), atol=1e-5)
f = (1 - A) * (1 - B) / (1 - A * B)
A_walk, B_walk = infinite_box(return_averages_box)
f_chain = infinite_box(tracer_ratio_box)
assert abs(A - A_walk) < 1e-4 and abs(B - B_walk) < 1e-4
assert abs(f - f_chain) < 1e-4

# Which ions feel the force decides which diffusion coefficient appears
f_small = tracer_ratio_box(3)
all_driven = driven_tracer(3, 1, 1)
tracer_driven = driven_tracer(3, 1, 0)
others_driven = driven_tracer(3, 0, 1)
assert abs(all_driven - 1) < 1e-5
assert abs(tracer_driven - f_small) < 1e-5
assert abs(others_driven - (1 - f_small)) < 1e-5

# Vacancy drift in a strong field along a cube axis, from the biased steady
# state, for a saddle point midway along each straight hop
strong = 3.0                                   # q F a / kT
hops = site_hops()
old = np.array([h[0] for h in hops])
new = np.array([h[1] for h in hops])
dx = np.array([h[3][0] for h in hops])
biased = np.exp(0.5 * strong * dx)
occupation = steady_state(old, new, biased, 3)
assert np.allclose(occupation, 1 / 3, atol=1e-12)
drift_strong = np.sum(occupation[old] * biased * dx)
assert abs(drift_strong - 8 / 3 * np.sinh(strong / 4)) < 1e-10

# Worked example: SrTiO3 film, rough typical parameters
e, kB, h, eps0 = const.e, const.k, const.h, const.epsilon_0
T, a_nm, barrier, attempt = 600.0, 0.39, 0.70, 1.0e13
fraction, charge, field_MV, path_nm = 1.0e-5, 2, 0.2, 10.0
eps_r, binding, mu_electron = 140.0, 0.25, 1.0
kT_eV = kB * T / e
a_cm = a_nm * 1e-7
w = attempt * np.exp(-barrier / kT_eV)
D_v = D_VACANCY * w * a_cm ** 2
D_sigma = fraction * D_v
D_tracer = f * D_sigma
N_oxygen = 3 / a_cm ** 3
n_v = fraction * N_oxygen
sigma = N_oxygen * charge ** 2 * e * D_sigma / kT_eV
sigma_naive = N_oxygen * charge ** 2 * e * D_tracer / kT_eV
mobility = charge * D_v / kT_eV
field = field_MV * 1e6                         # V/cm
speed = mobility * field
time_us = path_nm * 1e-7 / speed * 1e6
time_naive = time_us / f

# Size of neglected effects (the field nonlinearity is for straight hops with a
# midway saddle point; a bowed hop path changes it, but not the linear mobility)
x = charge * field * a_cm / (4 * kT_eV)
nonlinear = 100 * (np.sinh(x) / x - 1)
x_high = charge * 1e6 * a_cm / (4 * kT_eV)
nonlinear_high = 100 * (np.sinh(x_high) / x_high - 1)
n_m3, q = n_v * 1e6, charge * e
spacing = (3 / (4 * np.pi * n_m3)) ** (1 / 3)
coupling = q ** 2 / (4 * np.pi * eps0 * eps_r * spacing * kB * T)
debye = np.sqrt(eps0 * eps_r * kB * T / (n_m3 * q ** 2))
screening = q ** 2 / (8 * np.pi * eps0 * eps_r * debye * kB * T)
trapped = 12 * fraction * np.exp(binding / kT_eV)
tunnelling = 100 * (h * attempt / (kB * T)) ** 2 / 24
slow_rate = np.sqrt(16 / 18)
f_heavy = infinite_box(lambda L: tracer_ratio_box(L, slow_rate))
heavy_change = 100 * (f_heavy / f_chain - 1)
n_equal = sigma / (e * mu_electron)

print(f"A, along site axis (Green function): {A:.5f}")
print(f"B, across site axis (Green function): {B:.5f}")
print(f"A, B from absorbing walk: {A_walk:.5f}, {B_walk:.5f}")
print(f"f from A and B: {f:.5f}")
print(f"f from tracer-vacancy chain: {f_chain:.5f}")
print(f"f if only immediate return counted: {(1-1/8)/(1+1/8):.4f}")
print(f"1/f: {1/f:.4f}")
print(f"81-site box, f: {f_small:.5f}")
print(f"81-site box, relative drift, all ions driven: {all_driven:.5f}")
print(f"81-site box, only tracer driven: {tracer_driven:.5f}")
print(f"81-site box, only other ions driven: {others_driven:.5f}")
print(f"Strong-field test, qFa/kT: {strong:.1f}")
print(f"Strong-field vacancy drift: {drift_strong:.5f} w a")
print(f"Temperature: {T:.0f} K")
print(f"kT: {kT_eV:.5f} eV")
print(f"Lattice constant: {a_nm:.2f} nm")
print(f"Hop barrier: {barrier:.2f} eV")
print(f"Attempt frequency: {attempt:.1e} 1/s")
print(f"Vacant fraction of oxygen sites: {fraction:.1e}")
print(f"Vacancy charge: {charge} e")
print(f"Field: {field_MV:.1f} MV/cm")
print(f"Hop rate per neighbour w: {w:.3e} 1/s")
print(f"Oxygen site density: {N_oxygen:.3e} 1/cm3")
print(f"Vacancy density: {n_v:.3e} 1/cm3")
print(f"Vacancy diffusion coefficient: {D_v:.3e} cm2/s")
print(f"Charge diffusion coefficient: {D_sigma:.3e} cm2/s")
print(f"Tracer diffusion coefficient: {D_tracer:.3e} cm2/s")
print(f"Ionic conductivity, correct: {sigma:.3e} S/cm")
print(f"Ionic conductivity, naive: {sigma_naive:.3e} S/cm")
print(f"Naive conductivity error: {100*(sigma_naive/sigma-1):.1f} %")
print(f"Vacancy mobility: {mobility:.3e} cm2/Vs")
print(f"Vacancy mobility, f omitted: {f*mobility:.3e} cm2/Vs")
print(f"Vacancy drift speed: {speed:.3e} cm/s")
print(f"Drift distance: {path_nm:.0f} nm")
print(f"Drift time, correct: {time_us:.2f} us")
print(f"Drift time, f omitted: {time_naive:.2f} us")
print(f"Field nonlinearity at example field: {nonlinear:.3f} %")
print(f"Field nonlinearity at 1 MV/cm: {nonlinear_high:.2f} %")
print(f"Relative permittivity (rough): {eps_r:.0f}")
print(f"Vacancy spacing radius: {spacing*1e9:.2f} nm")
print(f"Coulomb energy at that radius / kT: {coupling:.3f}")
print(f"Debye length: {debye*1e9:.2f} nm")
print(f"Debye-Hueckel energy / kT: {screening:.4f}")
print(f"Acceptor binding energy (rough): {binding:.2f} eV")
print(f"Trapped / free vacancies: {trapped:.4f}")
print(f"Tunnelling correction to hop rate: {tunnelling:.2f} %")
print(f"Hop-rate factor of mass-18 tracer: {slow_rate:.4f}")
print(f"Change of D_tracer for mass 18: {heavy_change:.2f} %")
print(f"Electron mobility (rough): {mu_electron:.1f} cm2/Vs")
print(f"Electron density matching ionic sigma: {n_equal:.2e} 1/cm3")
print("PASS")
```

It prints:

```
A, along site axis (Green function): 0.21602
B, across site axis (Green function): 0.14966
A, B from absorbing walk: 0.21602, 0.14966
f from A and B: 0.68892
f from tracer-vacancy chain: 0.68892
f if only immediate return counted: 0.7778
1/f: 1.4516
81-site box, f: 0.70129
81-site box, relative drift, all ions driven: 1.00000
81-site box, only tracer driven: 0.70129
81-site box, only other ions driven: 0.29871
Strong-field test, qFa/kT: 3.0
Strong-field vacancy drift: 2.19284 w a
Temperature: 600 K
kT: 0.05170 eV
Lattice constant: 0.39 nm
Hop barrier: 0.70 eV
Attempt frequency: 1.0e+13 1/s
Vacant fraction of oxygen sites: 1.0e-05
Vacancy charge: 2 e
Field: 0.2 MV/cm
Hop rate per neighbour w: 1.319e+07 1/s
Oxygen site density: 5.057e+22 1/cm3
Vacancy density: 5.057e+17 1/cm3
Vacancy diffusion coefficient: 1.338e-08 cm2/s
Charge diffusion coefficient: 1.338e-13 cm2/s
Tracer diffusion coefficient: 9.214e-14 cm2/s
Ionic conductivity, correct: 8.384e-08 S/cm
Ionic conductivity, naive: 5.776e-08 S/cm
Naive conductivity error: -31.1 %
Vacancy mobility: 5.174e-07 cm2/Vs
Vacancy mobility, f omitted: 3.564e-07 cm2/Vs
Vacancy drift speed: 1.035e-01 cm/s
Drift distance: 10 nm
Drift time, correct: 9.66 us
Drift time, f omitted: 14.03 us
Field nonlinearity at example field: 0.095 %
Field nonlinearity at 1 MV/cm: 2.39 %
Relative permittivity (rough): 140
Vacancy spacing radius: 7.79 nm
Coulomb energy at that radius / kT: 0.102
Debye length: 14.06 nm
Debye-Hueckel energy / kT: 0.0283
Acceptor binding energy (rough): 0.25 eV
Trapped / free vacancies: 0.0151
Tunnelling correction to hop rate: 2.67 %
Hop-rate factor of mass-18 tracer: 0.9428
Change of D_tracer for mass 18: -4.01 %
Electron mobility (rough): 1.0 cm2/Vs
Electron density matching ionic sigma: 5.23e+11 1/cm3
PASS
```
